# Quadratic slope coefficient of the vertical recession speed in anisotropic etching

**Q.** An etchant removes material along the local normal, at a rate set by the crystal face it meets. A profilometer records height at fixed horizontal position. Why should these two speeds differ on a surface that is nearly flat?

**A.** Because even a small tilt lengthens the vertical path. Let the solid fill $z<h(x,t)$, with the etchant above and nothing varying along $y$. The slope is $p=\partial h/\partial x=\tan\theta$, so $\theta$ is positive where the surface rises to the right. Let $R(\theta)>0$ be the normal rate, and assume that it depends on orientation alone, not on position, time or curvature.

The outward normal is $(-\sin\theta,\cos\theta)$. In a time $dt$ each point of a straight face $z=px$ moves into the solid by $R\,dt$, a displacement $R\,dt\,(\sin\theta,-\cos\theta)$. The displaced face is

$$z+R\,dt\cos\theta=p\,(x-R\,dt\sin\theta).$$

At $x=0$, with $p=\tan\theta$,

$$z=-R\,dt\left(\cos\theta+\frac{\sin^2\theta}{\cos\theta}\right)=-\frac{R\,dt}{\cos\theta}.$$

The vertical recession speed $V=-\partial h/\partial t$ is therefore

$$V(p)=\frac{R(\theta)}{\cos\theta}=R(\theta)\sqrt{1+p^2},\qquad \theta=\arctan p .$$

A smooth curved profile obeys the same relation point by point, since over a short time each small piece acts as its tangent face.

**Q.** Then the correction is $\tfrac12Rp^2$, from the square root. What more is there to find?

**A.** That would be all if $R$ were the same for every face. In a crystal the tilt also exposes a different orientation, and this contributes at the same order. Suppose $R$ is twice differentiable at $\theta=0$, and write $R_0,R_0',R_0''$ for its value and derivatives there, with $\theta$ in radians. Then

$$R(\theta)=R_0+R_0'\theta+\tfrac12R_0''\theta^2+o(\theta^2).$$

Since $\theta=\arctan p=p-p^3/3+\dots$, replacing $\theta$ by $p$ changes nothing up to second order:

$$R=R_0+R_0'p+\tfrac12R_0''p^2+o(p^2).$$

Multiply by $\sqrt{1+p^2}=1+\tfrac12p^2+O(p^4)$. The constant term is $R_0$ and the linear term is $R_0'p$. Two products give $p^2$: $R_0$ times $\tfrac12p^2$, and $\tfrac12R_0''p^2$ times 1. The product of $R_0'p$ with $\tfrac12p^2$ is already cubic. Hence

$$V(p)=R_0+R_0'p+\tfrac12\,(R_0+R_0'')\,p^2+o(p^2).$$

The quadratic coefficient is half the sum of the normal rate and its second angular derivative. I shall write $\lambda=R_0+R_0''$ for the sum, so the coefficient is $\lambda/2$ and $V''(0)=\lambda$.

**Q.** Adding a rate to a second derivative looks odd. Do the units agree, and is there a reason for that combination?

**A.** Radians are dimensionless, so they do. If angles are recorded in degrees, the second derivative must be multiplied by $(180/\pi)^2\approx3283$ before it is added.

The reason appears when we ask which rates give no quadratic term at any slope. The equation $R+R''=0$ has the solutions $R=a\cos\theta+b\sin\theta$. For these,

$$V=\frac{a\cos\theta+b\sin\theta}{\cos\theta}=a+bp,$$

which is the vertical speed of a surface carried rigidly by the displacement velocity $(b,-a)$. A rigid shift changes no shape. The sum $R+R''$ removes that part of the rate and keeps the part that deforms the profile.

**Q.** You truncated a series. Can the coefficient be found without one?

**A.** Yes, and at any slope where $R$ is twice differentiable. From $p=\tan\theta$ we have $d\theta/dp=\cos^2\theta$. Differentiating $V=R/\cos\theta$,

$$\frac{dV}{d\theta}=\frac{R'}{\cos\theta}+\frac{R\sin\theta}{\cos^2\theta},\qquad V'(p)=R'\cos\theta+R\sin\theta .$$

Differentiate once more with respect to $\theta$:

$$\frac{dV'}{d\theta}=R''\cos\theta-R'\sin\theta+R'\sin\theta+R\cos\theta=(R+R'')\cos\theta .$$

The terms in $R'$ cancel. Multiplication by $d\theta/dp$ gives

$$V''(p)=(R+R'')\cos^3\theta .$$

At $\theta=0$ this is $\lambda$, and Taylor's formula supplies the factor one half.

**Q.** How small must the slope be before I may stop at the quadratic term?

**A.** The next coefficients answer that, if $R$ has four derivatives. Applying $\cos^2\theta\,d/d\theta$ again,

$$V'''(p)=(R'+R''')\cos^5\theta-3(R+R'')\cos^4\theta\sin\theta .$$

At zero this is $R_0'+R_0'''$, so the cubic coefficient is $(R_0'+R_0''')/6$. For the fourth derivative at $\theta=0$, the first term contributes $R_0''+R_0''''$. In the second term only the derivative of $\sin\theta$ survives, contributing $-3(R_0+R_0'')$. The quartic coefficient is therefore

$$q=\frac{R_0''''-2R_0''-3R_0}{24}.$$

For an isotropic rate it becomes $-R_0/8$, as the expansion of $R_0\sqrt{1+p^2}$ requires. When $R$ is even in $\theta$ the cubic term vanishes, and the first neglected term, relative to the quadratic one, is $2qp^2/\lambda$. Strong anisotropy can make this ratio larger in magnitude than the isotropic value $-p^2/4$.

**Q.** Let me see numbers. Which crystal has a rate simple enough to write down?

**A.** Lithium fluoride has cubic symmetry. In the plane containing two cube axes, its rate repeats every $90^\circ$ and is mirror symmetric about those axes. The simplest smooth rate with this symmetry is

$$R(\varphi)=R_{100}\left[1+\tfrac a2(1-\cos4\varphi)\right],$$

where $\varphi$ is measured from a (100) face. I take $R_{100}=50$ nm/min and $a=0.5$. These are round model values, of a rough size for slow wet etching, and not measured rates of LiF. Differentiation gives

$$R'=2aR_{100}\sin4\varphi,\quad R''=8aR_{100}\cos4\varphi,\quad R''''=-128aR_{100}\cos4\varphi .$$

On a (100) cut, $R_0=50$ and $R_0''=200$ nm/min, so $\lambda=250$ and the quadratic coefficient is $125$ nm/min. The square root alone would have given 25.

On a (110) cut of the same crystal, $\varphi=45^\circ$. Now $R_0=75$ and $R_0''=-200$ nm/min, so $\lambda=-125$ and the coefficient is $-62.5$ nm/min. A slightly tilted face then recedes vertically more slowly than the flat one: the fall in normal rate outweighs the longer path.

**Q.** What would that do to a real profile rather than to one tilted plane?

**A.** Take a shallow groove $h=A\cos kx$ with $A=500$ nm and period $20000$ nm. Its largest slope is $Ak=0.157$ and its mean square slope is $\langle p^2\rangle=(Ak)^2/2=0.01234$. On the (100) cut the quadratic term adds to the mean recession speed

$$\tfrac12\lambda\langle p^2\rangle=125\times0.012337=1.542\ \text{nm/min}.$$

The quartic coefficient is $(-3200-400-150)/24=-156.25$ nm/min. With $\langle p^4\rangle=\tfrac38(Ak)^4$ it contributes $-0.036$ nm/min, or $-2.3\%$ of the quadratic term. The sum is $1.506$ nm/min.

**Q.** But the groove changes shape while it is etched. Why may you use its initial slopes?

**A.** Because the mean of any smooth function of slope is conserved while a periodic profile stays smooth. Differentiate $h_t=-V(h_x)$ with respect to $x$:

$$p_t+V'(p)\,p_x=0 .$$

For any smooth $F(p)$, define $G$ by $G'(p)=F'(p)V'(p)$. Then

$$\partial_tF(p)=F'(p)\,p_t=-F'(p)V'(p)\,p_x=-\partial_xG(p),$$

and the right side integrates to zero over a period. Choosing $F=V$ shows that the mean recession speed $\langle V\rangle$ itself is constant.

This was tested by moving surface markers along their normals at the rate $R$, with no use of the formula for $V$. After 40 min the mean excess over the flat-face speed was $1.507$ nm/min on (100), against $1.506$ from the two terms. On (110) it was $-0.740$ nm/min, against $-0.771+0.032=-0.739$. The small differences contain the sixth and higher orders, together with numerical error.

**Q.** An excess of 1.5 on 50 nm/min is hard to measure. Does $\lambda$ show itself in some larger way?

**A.** It shows in the curvature. Let $c=h_{xx}=p_x$ and differentiate the slope equation once more:

$$c_t+V'(p)\,c_x+V''(p)\,c^2=0 .$$

Follow a point that moves with $dx/dt=V'(p)$. The slope equation says that $p$ stays constant there, so $V''(p)$ is constant too, and

$$\frac{dc}{dt}=-V''c^2,\qquad \frac{d}{dt}\frac1c=V'' .$$

At zero slope $V''=\lambda$, hence

$$\frac1{c(t)}=\frac1{c_0}+\lambda t,\qquad c(t)=\frac{c_0}{1+\lambda c_0t}.$$

A crest has $c<0$ and a trough has $c>0$. For $\lambda>0$ the crest radius shrinks by $\lambda t$ and the trough radius grows by the same length. For $\lambda<0$ the roles are exchanged.

Initially both radii are $1/(Ak^2)=20264$ nm. On (100), $\lambda t=250\times40=10000$ nm, so the radii after 40 min should be $10264$ nm at the crest and $30264$ nm at the trough. On (110), $|\lambda|t=5000$ nm, which gives $25264$ nm at the crest and $15264$ nm at the trough. The markers gave these four values. The same groove, etched for the same time, thus sharpens at its crests on one cut and at its troughs on the other.

**Q.** A radius that shrinks linearly must reach zero. What happens then?

**A.** A corner forms, and the smooth equations stop applying there. The first corner appears where $-\partial_xV'(p)=-V''(p)\,c$ is initially largest, after a time equal to the inverse of that maximum. For the (100) cut,

$$R+R''=R_{100}\,(1.25+3.75\cos4\theta),$$

which is largest at $\theta=0$, as is $\cos^3\theta$. The downward curvature is also largest at the crest. The first corner is therefore there, at

$$t=\frac{1}{\lambda Ak^2}=\frac{20264}{250}=81\ \text{min}.$$

On (110) the sign before $3.75$ is reversed. Over the slopes of this groove the sum stays negative and has its greatest magnitude at $\theta=0$, so the first corner is at the trough, after $20264/125=162$ min. A search for the first crossing over the whole profile found the same places and times.

**Q.** If crests sharpen on (100), does the groove become deeper or shallower?

**A.** Neither, before the corner. Here $R$ is even about each cut, so $V'(0)=R_0'=0$, and the crest and trough stay at fixed $x$. Both fall at $V(0)=R_0$. The markers gave a depth of 1000 nm after 40 min, equal to the initial $2A$. Depth alone therefore gives no warning of the approaching corner.

**Q.** Your even rate has hidden the linear term. Suppose the wafer is cut slightly off axis.

**A.** Then the crest drifts. Zero slope travels at $V'(0)=R_0'$. For a cut $5^\circ$ from (100), with $\varphi=\theta+5^\circ$,

$$R_0'=2\times0.5\times50\times\sin20^\circ=17.1\ \text{nm/min},$$

and 40 min should move the crest by $684$ nm towards positive $x$. The markers gave $684$ nm. The direction makes sense: with $R_0'>0$ the left flank of the crest, where $p>0$, etches faster, and the crest retreats from it. Reversing the sense of $\theta$ reverses the sign of $R_0'$ but leaves $R_0''$ and $\lambda$ unchanged.

**Q.** Now the point that troubles me most. A slow crystal face often dissolves by steps running across it. Is $R$ then smooth at that face at all?

**A.** In the ideal case it is not, and the quadratic coefficient does not exist. Tilting such a face to either side adds steps in proportion to $|p|$. A rate with this behaviour and the same fourfold symmetry is

$$R=R_{100}\,(|\cos\theta|+|\sin\theta|),\qquad V=R_{100}\,(1+|p|).$$

An attempt to measure the coefficient by a second difference gives

$$\frac{V(d)+V(-d)-2V(0)}{d^2}=\frac{2R_{100}}{d},$$

which is $1000$ nm/min for $d=0.1$ and $10000$ nm/min for $d=0.01$. A fitted coefficient that keeps growing as the slope range is narrowed is what a cusp would produce.

**Q.** How would the groove behave with that rate?

**A.** On (100) the mean excess speed at the start is $R_{100}\langle|p|\rangle=50\times(2/\pi)\times0.157=5.0$ nm/min, 3.2 times the quadratic term of the smooth model. The flanks move sideways at speed $R_{100}$ towards the crest, so a corner forms there at once instead of after 81 min. Along such a path the height changes at

$$\frac{dh}{dt}=-V+pV'=-R_{100}(1+|p|)+R_{100}|p|=-R_{100}.$$

After 40 min the flank reaching the crest started $50\times40=2000$ nm away, where the surface was lower by $A(1-\cos2000k)\approx95$ nm, with $k$ in nm$^{-1}$. The trough becomes a flat facet that also falls at $R_{100}$. The depth is then about 905 nm, where the smooth model keeps 1000.

On (110) the same rate becomes $\sqrt2\,R_{100}\cos\theta$ for tilts below $45^\circ$. This is a rigid shift, with $\lambda=0$, where the smooth model has $-125$ nm/min. The two models have similar (110) rates, $71$ and $75$ nm/min. Knowing the rates of the two flat faces is therefore not enough to fix $\lambda$: one needs the rate at small tilts around the chosen face.

**Q.** So how far should I trust the example for actual lithium fluoride in water?

**A.** Trust the symmetry, and treat the numbers as an illustration. The assumption most exposed to failure is the smooth minimum at (100). In the cusp model above, the initial mean excess of this groove is 3.3 times that of the smooth model; another cusp strength or another groove slope would give another factor. If fresh steps form readily enough to round the cusp, a finite $\lambda$ returns, but the quadratic law holds only for slopes inside the rounded range.

At the model rate of 50 nm/min, the effects of the liquid film and of surface energy are smaller for this groove. The film effect is small only while the surface rate lies far below the diffusion limit estimated next. With a rough solubility of 50 mol/m³, diffusivity of $10^{-9}$ m²/s and a stagnant film of 20 µm, diffusion could carry away at most about 1500 nm/min. Placing this limit in series with the surface reaction lowers the (100) value of $\lambda$ by about 6%. This is a point-by-point estimate that assumes a rate falling linearly with concentration and ignores sideways diffusion, which matters when the film is as thick as the groove period. If sideways diffusion evens out the concentration, the whole rate is scaled by about $1/(1+50/1500)$ and the change is nearer 3%, so only the rough size should be trusted. The same series estimate gives about 40% for $R_{100}=500$ nm/min and about 70% for 1500 nm/min. For a crystal that dissolves that fast, the assumption of a rate set by orientation alone fails. The film is also thinner over a crest, which adds a rate difference of roughly 0.08 nm/min between crest and trough, or about 3 nm of depth in 40 min.

For a surface energy of roughly 0.3 J/m², curvature changes the saturation ion product at the etched crest by about 0.01%, and the solubility by half as much, because LiF dissolves as two ions. (The output line labelled "solubility change" gives the figure for the ion product.) That estimate takes the surface energy $\gamma$ as isotropic. For an anisotropic one the stiffness $\gamma+\gamma''$ enters instead, which for a fourfold form with $a=0.5$ is five times larger. The estimate also grows as the radius shrinks, so it cannot be carried up to the corner. An activation energy of roughly 0.4 eV gives a rate change of 5% per kelvin near room temperature. If it is the same for all faces, this rescales time and leaves the sequence of shapes unchanged. Pits at dislocations lie outside the model and have not been sized.

**Q.** If I wanted $\lambda$ from an experiment, which of these results would you use?

**A.** The trough radius on a cut with $\lambda>0$, or the crest radius on one with $\lambda<0$, because that extremum becomes blunter and stays measurable. Its radius should grow linearly in time with slope $|\lambda|$: on the (100) cut here, by 250 nm, or 0.25 µm, per minute. The flat-face rate $R_0$ comes from the fall of the same point, and $R_0''=\lambda-R_0$ follows.

This needs a twice differentiable rate, a cut with $R_0'=0$ or a correction for drift, and a fit confined to small slopes. The radius depends on $V''$, where the quartic term weighs six times more, relative to the leading one, than it does in $V$. In the smooth model $V''(p)/\lambda-1\approx12qp^2/\lambda$, which is $-7.5p^2$ on (100) and $-13.5p^2$ on (110). At the steepest point of this groove the full formula for $V''$ gives $-17\%$ and $-31\%$, so a parabola fitted over too wide a part of the profile gives too small a $|\lambda|$. A growth that is not linear in time would show that at least one assumption fails. The full set of computed values is in the numerical output below.

## Numbers as computed

```
rate of (100) face R0: 50.0 nm/min
anisotropy a: 0.50
groove amplitude: 500 nm; period: 20000 nm
largest initial slope: 0.1571
initial crest radius: 20264 nm
etch time: 40 min
mean square slope: 0.012337
(100) R(0): 50.0 nm/min; R'': 200.0 nm/min
(100) lam: 250.0 nm/min; from V: 250.00 nm/min
(100) quadratic coefficient lam/2: 125.00 nm/min
(100) quartic coefficient: -156.25 nm/min
(100) crest radius after etch: 10264 nm
(100) trough radius after etch: 30264 nm
(100) crest-to-trough depth after etch: 1000.00 nm
(100) mean excess speed, markers: 1.5073 nm/min
(100) quadratic term: 1.5421 nm/min
(100) quartic term: -0.0357 nm/min
(100) first corner at crest: 81.1 min
(110) R(0): 75.0 nm/min; R'': -200.0 nm/min
(110) lam: -125.0 nm/min; from V: -125.00 nm/min
(110) quadratic coefficient lam/2: -62.50 nm/min
(110) quartic coefficient: 140.62 nm/min
(110) crest radius after etch: 25264 nm
(110) trough radius after etch: 15264 nm
(110) crest-to-trough depth after etch: 1000.00 nm
(110) mean excess speed, markers: -0.7398 nm/min
(110) quadratic term: -0.7711 nm/min
(110) quartic term: 0.0321 nm/min
(110) first corner at trough: 162.1 min
miscut: 5.0 deg; R'(0): 17.101 nm/min
crest drift, markers: 684.0 nm; law: 684.0 nm
cusp, second difference at step 0.1: 1000 nm/min
cusp, second difference at step 0.01: 10000 nm/min
cusp model, (110) second difference: 0.0 nm/min
cusp model, (100) mean excess: 5.000 nm/min
rough inputs: solubility 50 mol/m3, T 298 K
rough inputs: D 1e-09 m2/s, film 20 um
rough inputs: 0.3 J/m2, 0.4 eV
film-limited rate: 1474 nm/min
change of (100) lam by film: -5.8 %
crest-trough rate contrast by film: 0.085 nm/min
solubility change at etched crest: 0.0116 %
rate change per kelvin: 5.2 %
(100) quartic over quadratic: -2.3 %
(100) cusp over smooth excess: 3.24
```
